# Why an absorbing switched semiconductor wall cannot amplify a resonant cavity mode: a numerical check

```python
# RESULT UNDER TEST: a light-switched ohmic sheet in front of a mirror cannot
# amplify a cavity mode, even if the ideal wall displacement is resonant.
# Q: mode amplitude; b: scaled vector potential at the sheet; j = Q-b.
# y = omega*mu0*G*d: scaled sheet conductance; eps = eta*d/L: ideal shift.
# D = j/Q for a harmonic drive; gamma = -Im(mean D);
# kappa = |mean(D exp(-2iu))|; best-phase rate = eps*omega*(kappa-gamma).
# Phase u = omega*t; the pulse period is pi in u.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_discrete_lyapunov


def period_mean(values, u):
    return trapezoid(values, u) / np.pi


def sheet_response(u, conductance):
    """Periodic solution of j' = Q' - j/y for Q = exp(-iu)."""
    step = np.diff(u)
    middle = (u[1:] + u[:-1]) / 2
    y = conductance(middle)
    decay = np.exp(-step / y)
    source = -1j * np.exp(-1j * middle) * y * (1 - decay)
    particular = 0j
    for factor, term in zip(decay, source):
        particular = factor * particular + term
    j = np.empty(len(u), complex)
    j[0] = -particular / (1 + np.prod(decay))
    for i in range(len(step)):
        j[i + 1] = decay[i] * j[i] + source[i]
    return j * np.exp(1j * u)


def coefficients(D, u):
    mean = period_mean(D, u)
    kappa = abs(period_mean(D * np.exp(-2j * u), u))
    return mean.real, -mean.imag, kappa


def monodromy(matrix, size):
    def rhs(t, x):
        return (matrix(t) @ x.reshape(size, size)).ravel()
    sol = solve_ivp(rhs, (0, np.pi), np.eye(size).ravel(),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1].reshape(size, size)


uniform = np.linspace(0, np.pi, 4001)


def smooth(u):
    return np.exp(np.cos(2 * u))


# Test A: many-mode field with a conducting node against the reduced rates.
cells, node, steps = 100, 1, 6000
cell = 1 / cells
number = np.arange(1, cells)
kz = 2 / cell * np.sin(number * np.pi / (2 * cells))
mode_freq = np.sqrt(kz**2 + 1.406 * np.pi**2)
at_sheet = np.sqrt(2 / cells) * np.sin(number * np.pi * node / cells)
gap = node * cell
field_eps = (kz[0] / mode_freq[0])**2 * gap
shift, gamma, kappa = coefficients(sheet_response(uniform, smooth), uniform)
half_pump = mode_freq[0] * (1 + field_eps * shift)
dt = np.pi / half_pump / steps
cosine = np.cos(mode_freq * dt)[:, None]
sine = np.sin(mode_freq * dt)[:, None]
size = cells - 1
X = np.eye(size, 2 * size)
P = np.eye(size, 2 * size, k=size)
phases = (np.arange(steps) + 0.5) * np.pi / steps
losses = 1 - np.exp(-smooth(phases) * dt / (half_pump * gap * cell))
for loss in losses:
    X, P = cosine * X + sine * P, cosine * P - sine * X
    P -= (loss * at_sheet)[:, None] * (at_sheet @ P)
values, vectors = np.linalg.eig(np.vstack((X, P)))
weight = abs(vectors[0])**2 + abs(vectors[size])**2
chosen = np.argsort(weight)[-2:]
field_rates = np.log(abs(values[chosen])) / np.pi / field_eps
field_gamma = -field_rates.mean()
field_kappa = np.ptp(field_rates) / 2
# Allowance: finite gap, higher harmonics and time splitting.
assert abs(field_gamma / gamma - 1) < 0.06
assert abs(field_kappa / kappa - 1) < 0.06

# Test B: sudden perfect switching, and the bound for random waveforms.
theta = 1.1


def sudden(u):
    return np.where(u < theta, 1e9, 1e-9)


_, sudden_gamma, sudden_kappa = coefficients(
    sheet_response(uniform, sudden), uniform)
cancel_value = (1 - np.cos(theta)) / np.pi
assert abs(sudden_gamma - cancel_value) < 2e-3
assert abs(sudden_kappa - cancel_value) < 2e-3
ideal_sudden = abs(period_mean((uniform < theta)
                               * np.exp(-2j * uniform), uniform))
assert abs(ideal_sudden - abs(np.sin(theta)) / np.pi) < 2e-3
rng = np.random.default_rng(4)
largest_ratio = 0
for trial in range(25):
    c = rng.normal(size=5)

    def random_sheet(u, c=c):
        return np.exp(c[0] + c[1] * np.cos(2*u) + c[2] * np.sin(2*u)
                      + c[3] * np.cos(4*u) + c[4] * np.sin(4*u))
    _, g, k = coefficients(sheet_response(uniform, random_sheet), uniform)
    assert k <= g + 1e-5
    largest_ratio = max(largest_ratio, k / g)

# Test C: collisionless carriers, born at rest or with screening drift.
test_eps = 0.01


def inertia(t):
    return 2 * (1 + 0.9 * np.cos(2 * t))


def carrier_radius(freq, born_drifting):
    def matrix(t):
        nu = inertia(t)
        log_rate = -3.6 * np.sin(2 * t) / nu
        birth, death = max(log_rate, 0), max(-log_rate, 0)
        supply = born_drifting * birth * nu
        return np.array([
            [0, 1, 0],
            [-freq**2, 0, -2 * test_eps * freq**2],
            [supply / (1 + nu), nu / (1 + nu),
             -(death + supply) / (1 + nu)]])
    return max(abs(np.linalg.eigvals(monodromy(matrix, 3))))


ideal_position = inertia(uniform) / (1 + inertia(uniform))
tuned = 1 - test_eps * period_mean(ideal_position, uniform)
ideal_rate = test_eps * abs(period_mean(
    ideal_position * np.exp(-2j * uniform), uniform))
drifting_rate = np.log(carrier_radius(tuned, 1)) / np.pi
assert abs(drifting_rate / ideal_rate - 1) < 0.05
rest_radius = max(carrier_radius(1 - test_eps * s, 0)
                  for s in np.linspace(-0.5, 1.5, 13))
assert rest_radius <= 1 + 1e-8

# Test D: thermal noise leaves the switched mode at k_B T.
noise_eps = 0.1


def noise_matrix(t):
    return np.array([[0, 1, 0],
                     [-1 - 2 * noise_eps, 0, 2 * noise_eps],
                     [1 / smooth(t), 0, -1 / smooth(t)]])


def covariance_rhs(t, flat):
    C = flat.reshape(3, 3)
    A = noise_matrix(t)
    change = A @ C + C @ A.T
    change[2, 2] += 1 / (noise_eps * smooth(t))
    return change.ravel()


noise = solve_ivp(covariance_rhs, (0, np.pi), np.zeros(9),
                  method="DOP853", rtol=1e-10, atol=1e-12)
stationary = solve_discrete_lyapunov(
    monodromy(noise_matrix, 3), noise.y[:, -1].reshape(3, 3))
mode_energy = (stationary[0, 0] + stationary[1, 1]) / 2
assert abs(stationary[0, 0] - 1) < 1e-5
assert abs(stationary[1, 1] - 1) < 1e-5

# Worked example: rough regime of radiation-damaged silicon.
frequency, length, slab = 2.5e9, 0.093, 0.6e-3
sheet_density, mobility = 3e19, 0.04
depth, temperature, photon_eV = 10e-6, 300.0, 1.55
permittivity, heat_capacity = 11.7, 1.6e6
auger_coefficient, conductivity_mass = 4e-43, 0.26
dos_mass, pulses = 1.08, 5000
omega = 2 * np.pi * frequency
wave = omega / sc.c
wave_z = np.pi / length
eta = (wave_z / wave)**2
eps = eta * slab / length
pulse_period = np.pi / omega
conductance = sc.e * sheet_density * mobility
y_pulse = sc.mu_0 * conductance * omega * slab
grid = np.pi * np.linspace(0, 1, 6001)**3


def pulsed(lifetime):
    width = omega * lifetime
    peak = y_pulse / (1 - np.exp(-np.pi / width))
    return lambda u: peak * np.exp(-u / width)


rows = []
for lifetime in (3e-12, 10e-12, 30e-12, 100e-12):
    sheet = pulsed(lifetime)
    y = sheet(grid)
    _, g, k = coefficients(sheet_response(grid, sheet), grid)
    static = y * (y - 1j) / (1 + y**2)
    _, g_static, k_static = coefficients(static, grid)
    ideal = abs(period_mean(static.real * np.exp(-2j * grid), grid))
    scale = eps * omega
    rows.append((lifetime, scale * ideal, scale * (k_static - g_static),
                 scale * (k - g), g, k))
    assert ideal > 0 and k < g
assert rows[0][2] > 0

# Direct integration at 10 ps, with a small common dark conductance.


def dark_sheet(u):
    return pulsed(10e-12)(u) + 1e-3


dark_shift, dark_gamma, dark_kappa = coefficients(
    sheet_response(grid, dark_sheet), grid)
own = 1 - eps * dark_shift


def example_matrix(t):
    return np.array([[0, 1, 0], [-own**2, 0, -2 * eps * own**2],
                     [0, 1, -1 / dark_sheet(t)]])


multipliers = np.sort(abs(np.linalg.eigvals(monodromy(example_matrix, 3))))
direct = np.log(multipliers[-2:]) / np.pi
predicted = eps * np.array([-dark_gamma - dark_kappa,
                            -dark_gamma + dark_kappa])
assert np.max(abs(direct - predicted)) < 0.03 * eps * dark_gamma

# Sizes of neglected effects and final example numbers.
main = rows[1]
train = pulses * pulse_period
density = sheet_density / depth
skin = np.sqrt(2 * depth / (sc.mu_0 * conductance * omega))
collision = mobility / 2 * conductivity_mass * sc.m_e / sc.e
band_density = 2 * (dos_mass * sc.m_e * sc.k * temperature
                    / (2 * np.pi * sc.hbar**2))**1.5
diffusion = sc.k * temperature / sc.e * mobility / 2
third_k = np.sqrt(9 * wave**2 - (wave**2 - wave_z**2))
feedback = abs(third_k * slab / np.tan(third_k * length))
heating = sheet_density * photon_eV * sc.e / depth / heat_capacity
bound_gain = omega * depth * (wave_z * slab)**2 / length / np.pi
thermal = 1 / np.expm1(sc.hbar * omega / (sc.k * temperature))

print("TESTS (dimensionless)")
print(f"field calculation: gamma {field_gamma:.4f}, kappa {field_kappa:.4f}")
print(f"reduced model:     gamma {gamma:.4f}, kappa {kappa:.4f}")
print(f"sudden switching: on-phase {theta:.2f} rad")
print(f"  gamma {sudden_gamma:.4f}, kappa {sudden_kappa:.4f}")
print(f"  closed form {cancel_value:.4f}, ideal wall {ideal_sudden:.4f}")
print(f"largest kappa/gamma, 25 random waveforms: {largest_ratio:.4f}")
print(f"born drifting: growth {drifting_rate:.6f} per radian")
print(f"ideal displacement: growth {ideal_rate:.6f} per radian")
print(f"born at rest: largest Floquet multiplier {rest_radius:.8f}")
print(f"switched mode energy / k_B T: {mode_energy:.6f}")
print("EXAMPLE INPUTS (material values are rough)")
print(f"frequency {frequency/1e9:.2f} GHz, length {length*1e3:.1f} mm")
print(f"slab {slab*1e3:.2f} mm, carrier depth {depth*1e6:.1f} um")
print(f"pairs per pulse {sheet_density/1e4:.2e} cm^-2")
print(f"summed mobility {mobility*1e4:.0f} cm^2/Vs")
print(f"temperature {temperature:.0f} K, pump photon {photon_eV:.2f} eV")
print(f"relative permittivity {permittivity:.1f}")
print(f"heat capacity {heat_capacity/1e6:.2f} J/(cm^3 K)")
print(f"Auger coefficient {auger_coefficient*1e12:.1e} cm^6/s")
print(f"conductivity mass {conductivity_mass:.2f} m_e")
print(f"density-of-states mass {dos_mass:.2f} m_e")
print("EXAMPLE RESULTS")
print(f"pulse period {pulse_period*1e12:.1f} ps, eta {eta:.4f}")
print(f"ideal fractional frequency shift {eps:.6f}")
print(f"sheet conductance {conductance:.4f} S, y per pulse {y_pulse:.3f}")
print("amplitude rates in 1/us; positive means growth")
print("lifetime/ps   ideal   frozen response   linear-gap best phase")
for lifetime, ideal, frozen, true, g, k in rows:
    print(f"{lifetime*1e12:8.0f} {ideal/1e6:11.5f} "
          f"{frozen/1e6:14.5f} {true/1e6:17.6f}")
print(f"10 ps: gamma {main[4]:.6f}, kappa {main[5]:.6f}")
print(f"10 ps: phase-averaged loss {eps*omega*main[4]/1e6:.5f} 1/us")
print(f"train: {pulses} pulses, {train*1e6:.3f} us")
print(f"ideal photons from vacuum {np.sinh(main[1]*train)**2:.3f}")
print(f"linear-gap best-phase energy factor {np.exp(2*main[3]*train):.5f}")
print(f"quality factor needed by ideal gain {omega/(2*main[1]):.0f}")
print(f"thermal photons at the sheet temperature {thermal:.0f}")
print("NEGLECTED EFFECTS")
print(f"carrier inertia, omega*collision time {omega*collision:.2e}")
print(f"carrier depth / skin depth {depth/skin:.3f}")
print(f"slab permittivity correction at the mode frequency only {permittivity*(wave*slab)**2/3:.5f}")
print(f"third-harmonic cavity feedback {feedback:.4f}")
print(f"carrier density / band density {density/band_density:.3f}")
print(f"Auger lifetime {1e9/(auger_coefficient*density**2):.0f} ns")
print(f"diffusion in 10 ps {np.sqrt(diffusion*10e-12)*1e6:.4f} um")
print(f"heating per pulse {heating:.3f} K")
print(f"heating per train without heat removal {heating*pulses:.0f} K")
print(f"bound-permittivity gain, unit change {bound_gain/1e6:.6f} 1/us")
print("finished without a failed check")
```

Printed output:

```
TESTS (dimensionless)
field calculation: gamma 0.5209, kappa 0.2312
reduced model:     gamma 0.5153, kappa 0.2303
sudden switching: on-phase 1.10 rad
  gamma 0.1741, kappa 0.1741
  closed form 0.1739, ideal wall 0.2837
largest kappa/gamma, 25 random waveforms: 0.7261
born drifting: growth 0.001372 per radian
ideal displacement: growth 0.001389 per radian
born at rest: largest Floquet multiplier 0.99826749
switched mode energy / k_B T: 1.000000
EXAMPLE INPUTS (material values are rough)
frequency 2.50 GHz, length 93.0 mm
slab 0.60 mm, carrier depth 10.0 um
pairs per pulse 3.00e+15 cm^-2
summed mobility 400 cm^2/Vs
temperature 300 K, pump photon 1.55 eV
relative permittivity 11.7
heat capacity 1.60 J/(cm^3 K)
Auger coefficient 4.0e-31 cm^6/s
conductivity mass 0.26 m_e
density-of-states mass 1.08 m_e
EXAMPLE RESULTS
pulse period 200.0 ps, eta 0.4157
ideal fractional frequency shift 0.002682
sheet conductance 0.1923 S, y per pulse 2.277
amplitude rates in 1/us; positive means growth
lifetime/ps   ideal   frozen response   linear-gap best phase
       3     0.57463        0.16470         -0.001136
      10     1.88151        0.19750         -0.070752
      30     4.88445       -2.44948         -1.844560
     100     5.97217      -13.85914        -14.869353
10 ps: gamma 0.033852, kappa 0.032173
10 ps: phase-averaged loss 1.42597 1/us
train: 5000 pulses, 1.000 us
ideal photons from vacuum 10.275
linear-gap best-phase energy factor 0.86805
quality factor needed by ideal gain 4174
thermal photons at the sheet temperature 2500
NEGLECTED EFFECTS
carrier inertia, omega*collision time 4.64e-04
carrier depth / skin depth 0.138
slab permittivity correction at the mode frequency only 0.00385
third-harmonic cavity feedback 0.0001
carrier density / band density 0.107
Auger lifetime 278 ns
diffusion in 10 ps 0.0719 um
heating per pulse 0.466 K
heating per train without heat removal 2328 K
bound-permittivity gain, unit change 0.000221 1/us
finished without a failed check
```
